# Mean Electric Field in the Pores of a Low-k Dielectric: a program that tests the result

```python
"""Mean field in spherical pores of a low-k dielectric (Maxwell Garnett).

Result under test:
    R = <E>_pore / E = 3 km / ((1-f) kp + (2+f) km)
km, kp: relative permittivities of matrix and pore; f: pore volume fraction;
E: macroscopic field, the average over the whole volume.
Independent roads: a finite-volume solution of Poisson's equation in a
coated sphere, and a 3D periodic grid solution for many equal pores.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.linalg import solve_banded


def pore_ratio(km, kp, f):
    return 3 * km / ((1 - f) * kp + (2 + f) * km)


def coated_sphere(k_core, k_shell, core_fraction, cells=3000):
    """Solve for u(r), potential = u(r) cos(theta), with u(1) = -1.

    Returns mean core field, mean shell field, effective permittivity and
    the largest field component in the shell, all for unit applied field.
    """
    a = core_fraction ** (1 / 3)
    faces = np.concatenate((np.linspace(0, a, cells + 1),
                            np.linspace(a, 1, cells + 1)[1:]))
    h = np.diff(faces)
    r = 0.5 * (faces[1:] + faces[:-1])
    k = np.concatenate((np.full(cells, k_core, dtype=complex),
                        np.full(cells, k_shell, dtype=complex)))
    half = h / (2 * k)
    g = faces[1:-1] ** 2 / (half[:-1] + half[1:])
    g_outer = 1 / half[-1]
    band = np.zeros((3, 2 * cells), dtype=complex)
    band[0, 1:] = g
    band[2, :-1] = g
    band[1] = -2 * k * h
    band[1, :-1] -= g
    band[1, 1:] -= g
    band[1, -1] -= g_outer
    rhs = np.zeros(2 * cells, dtype=complex)
    rhs[-1] = g_outer
    u = solve_banded((1, 1), band, rhs)
    core = -u[cells - 1] / r[cells - 1]
    us, rs, hs = u[cells:], r[cells:], h[cells:]
    slope = np.gradient(us, rs, edge_order=2)
    shell = -np.sum((rs**2 * slope + 2 * rs * us) * hs) / (1 - a**3)
    k_eff = g_outer * (1 + u[-1])
    peak = max(np.max(np.abs(slope)), np.max(np.abs(us / rs)))
    return core, shell, k_eff, peak


def grid_pore_field(pore_masks, km, kp, axis):
    """Mean pore field along axis in a periodic cell, unit mean field.

    pore_masks[d] marks the grid edges along direction d lying in a pore.
    """
    eps = [np.where(m, kp, km) for m in pore_masks]
    n = eps[0].shape[0]
    wave = 2 - 2 * np.cos(2 * np.pi * np.arange(n) / n)
    lap = (wave[:, None, None] + wave[None, :, None]
           + wave[None, None, :n // 2 + 1])
    lap[0, 0, 0] = np.inf

    def operator(v):
        out = np.zeros_like(v)
        for d in range(3):
            flux = eps[d] * (np.roll(v, -1, d) - v)
            out -= flux - np.roll(flux, 1, d)
        return out

    def precondition(v):
        return irfftn(rfftn(v) / lap, s=v.shape)

    res = np.roll(eps[axis], 1, axis) - eps[axis]
    phi = np.zeros_like(res)
    start = np.linalg.norm(res)
    if start > 0:
        z = precondition(res)
        p = z.copy()
        rz = np.sum(res * z)
        for _ in range(100):
            ap = operator(p)
            step = rz / np.sum(p * ap)
            phi += step * p
            res -= step * ap
            if np.linalg.norm(res) < 1e-6 * start:
                break
            z = precondition(res)
            rz_new = np.sum(res * z)
            p = z + (rz_new / rz) * p
            rz = rz_new
        assert np.linalg.norm(res) < 1e-6 * start
    field = 1 - (np.roll(phi, -1, axis) - phi)
    return field[pore_masks[axis]].mean()


def sphere_masks(centres, radius, n):
    masks = []
    for d in range(3):
        x = [(np.arange(n) + (0.5 if j == d else 0.0)) / n for j in range(3)]
        mask = np.zeros((n, n, n), dtype=bool)
        for c in centres:
            q = [((x[j] - c[j] + 0.5) % 1.0 - 0.5) ** 2 for j in range(3)]
            mask |= (q[0][:, None, None] + q[1][None, :, None]
                     + q[2][None, None, :]) < radius**2
        masks.append(mask)
    return masks


def random_centres(count, radius, rng):
    """Random periodic placement of non-overlapping equal spheres."""
    centres, failures = [], 0
    while len(centres) < count:
        c = rng.random(3)
        if centres:
            gap = (np.array(centres) - c + 0.5) % 1.0 - 0.5
            if np.min(np.sum(gap**2, axis=1)) < 4 * radius**2:
                failures += 1
                if failures > 20000:
                    centres, failures = [], 0
                continue
        centres.append(c)
    return centres


# Inputs; the device and material values are rough typical ones
km, kp, f = 2.8, 1.0, 0.30
gap_nm, bias_V, pore_nm = 20.0, 1.0, 2.0
breakdown_MVcm, ionization_eV, barrier_eV = 5.0, 10.0, 4.0
resistivity_ohm_cm, k_water = 1e15, 80.0

# Maxwell Garnett result and its parts
A = 3 * km / (kp + 2 * km)
R = pore_ratio(km, kp, f)
matrix_ratio = R / A
k_eff = km - f * (km - kp) * R
pole_ratio = kp * R / km

core, shell, k_num, peak = coated_sphere(kp, km, f)
assert abs(core - R) < 1e-4
assert abs(shell - matrix_ratio) < 1e-4
assert abs(k_num - k_eff) < 3e-4      # one-sided outer flux: first order
assert abs(peak - R) < 1e-3           # first cell centre is off the wall
assert round(core.real, 2) == 1.18

# An almost isolated pore must show the isolated-pore factor
lone = coated_sphere(kp, km, 1e-4)[0]
assert abs(lone - A) < 1e-3

# Equal pores: tolerance covers staircase surfaces on the grid
n = 64
r_cubic = (3 * f / (4 * np.pi)) ** (1 / 3)
cubic = grid_pore_field(sphere_masks([(0.503, 0.507, 0.511)], r_cubic, n),
                        km, kp, 0)
assert abs(cubic / R - 1) < 0.015
count = 12
r_random = (3 * f / (4 * np.pi * count)) ** (1 / 3)
masks = sphere_masks(random_centres(count, r_random,
                                    np.random.default_rng(7)), r_random, n)
random_axes = [grid_pore_field(masks, km, kp, d) for d in range(3)]
random_mean = np.mean(random_axes)
assert abs(random_mean / R - 1) < 0.03

# Limits of pore shape: unbroken layers across the field, and along it
flat = km / (f * km + (1 - f) * kp)
layer = np.zeros((10, 10, 10), dtype=bool)
layer[:3] = True
assert abs(grid_pore_field([layer] * 3, km, kp, 0) - flat) < 1e-4
along = grid_pore_field([layer] * 3, km, kp, 1)
assert abs(along - 1) < 1e-4

# Inverted structure: isolated matrix grains, each coated by air
A_grain = 3 * kp / (km + 2 * kp)
open_ratio = 1 / (f + (1 - f) * A_grain)
assert abs(coated_sphere(km, kp, 1 - f)[1] - open_ratio) < 1e-4

# Pores filled with water
wet = pore_ratio(km, k_water, f)
assert abs(coated_sphere(k_water, km, f)[0] - wet) < 1e-4

# Matrix leakage: slow change of the pore field after a voltage step
sigma = 1 / (resistivity_ohm_cm * 1e-2)
R_dc = 3 / (2 + f)
tau = const.epsilon_0 * ((1 - f) * kp + (2 + f) * km) / ((2 + f) * sigma)
for x in (0.1, 1.0, 10.0):
    km_complex = km + sigma / (1j * (x / tau) * const.epsilon_0)
    expected = (R_dc + 1j * x * R) / (1 + 1j * x)
    assert abs(coated_sphere(kp, km_complex, f)[0] - expected) < 1e-4

# Small change of the matrix permittivity
shift = pore_ratio(km + 0.1, kp, f) - R

# Device fields, and direct tunnelling through the whole gap
E_macro = bias_V / (gap_nm * 1e-7) / 1e6
pore_drop = R * E_macro * 1e6 * pore_nm * 1e-7


def decay(x_nm):
    energy = (barrier_eV - bias_V * x_nm / gap_nm) * const.e
    return np.sqrt(2 * const.m_e * energy) / const.hbar * 1e-9


log_T = -2 * quad(decay, 0, gap_nm)[0] / np.log(10)
assert E_macro < breakdown_MVcm and pore_drop < ionization_eV
assert log_T < -50

print(f"matrix permittivity k_m = {km:.1f}; pore k_p = {kp:.1f}")
print(f"pore volume fraction f = {f:.2f}")
print(f"pore field / mean matrix field A = {A:.4f}")
print(f"pore field / macroscopic field R = {R:.4f}")
print(f"mean matrix field / macroscopic field = {matrix_ratio:.4f}")
print(f"effective permittivity k_eff = {k_eff:.4f}")
print(f"matrix field at pore pole / macroscopic = {pole_ratio:.4f}")
print(f"coated sphere, numerical R = {core.real:.4f}")
print(f"coated sphere, numerical matrix ratio = {shell.real:.4f}")
print(f"coated sphere, numerical k_eff = {k_num.real:.4f}")
print(f"coated sphere, peak matrix field ratio = {peak:.4f}")
print(f"nearly isolated pore, numerical ratio = {lone.real:.4f}")
print(f"cubic array of equal pores, grid R = {cubic:.3f}")
print(f"random equal pores ({count} per cell), grid R = {random_mean:.3f}")
print("  along x, y, z: " + ", ".join(f"{v:.3f}" for v in random_axes))
print(f"unbroken air layers across the field, ratio = {flat:.3f}")
print(f"unbroken air layers along the field, ratio = {along:.3f}")
print(f"air-coated matrix grains, air field ratio = {open_ratio:.3f}")
print(f"water permittivity (rough) = {k_water:.0f}")
print(f"water-filled pores, ratio = {wet:.3f}")
print(f"matrix resistivity (rough) = {resistivity_ohm_cm:.0e} ohm cm")
print(f"steady leakage limit, ratio = {R_dc:.3f}")
print(f"time constant of leakage change = {tau:.0f} s")
print(f"change of R for k_m + 0.1 = {shift:.4f}")
print(f"line gap = {gap_nm:.0f} nm; bias = {bias_V:.1f} V")
print(f"pore diameter = {pore_nm:.1f} nm")
print(f"macroscopic field = {E_macro:.3f} MV/cm")
print(f"mean pore field = {R * E_macro:.3f} MV/cm")
print(f"mean matrix field = {matrix_ratio * E_macro:.3f} MV/cm")
print(f"breakdown field (rough) = {breakdown_MVcm:.0f} MV/cm")
print(f"macroscopic / breakdown field = {E_macro / breakdown_MVcm:.2f}")
print(f"voltage across one pore = {pore_drop:.3f} V")
print(f"gas ionization energy (rough) = {ionization_eV:.0f} eV")
print(f"tunnel barrier (rough) = {barrier_eV:.0f} eV, free electron mass")
print(f"log10 of tunnelling probability = {log_T:.0f}")
print("all tests passed")
```

Running it gives:

```
matrix permittivity k_m = 2.8; pore k_p = 1.0
pore volume fraction f = 0.30
pore field / mean matrix field A = 1.2727
pore field / macroscopic field R = 1.1765
mean matrix field / macroscopic field = 0.9244
effective permittivity k_eff = 2.1647
matrix field at pore pole / macroscopic = 0.4202
coated sphere, numerical R = 1.1765
coated sphere, numerical matrix ratio = 0.9244
coated sphere, numerical k_eff = 2.1647
coated sphere, peak matrix field ratio = 1.1764
nearly isolated pore, numerical ratio = 1.2727
cubic array of equal pores, grid R = 1.180
random equal pores (12 per cell), grid R = 1.186
  along x, y, z: 1.185, 1.194, 1.179
unbroken air layers across the field, ratio = 1.818
unbroken air layers along the field, ratio = 1.000
air-coated matrix grains, air field ratio = 1.356
water permittivity (rough) = 80
water-filled pores, ratio = 0.135
matrix resistivity (rough) = 1e+15 ohm cm
steady leakage limit, ratio = 1.304
time constant of leakage change = 275 s
change of R for k_m + 0.1 = 0.0040
line gap = 20 nm; bias = 1.0 V
pore diameter = 2.0 nm
macroscopic field = 0.500 MV/cm
mean pore field = 0.588 MV/cm
mean matrix field = 0.462 MV/cm
breakdown field (rough) = 5 MV/cm
macroscopic / breakdown field = 0.10
voltage across one pore = 0.118 V
gas ionization energy (rough) = 10 eV
tunnel barrier (rough) = 4 eV, free electron mass
log10 of tunnelling probability = -166
all tests passed
```
